Borrmann transmission of 1 mm germanium: branches, polarisations and ordinary absorption

**Problem**

A perfect, flat germanium plate of thickness t = 1 mm has its (220) planes normal to the surface. A monochromatic plane X-ray wave enters at the Bragg angle of these planes, so the diffracted beam leaves through the far face (the symmetric Laue setting). Its photon energy is 8048 eV, that of Cu K-alpha1. The K-alpha2 line satisfies Bragg's law at another angle and is left out. Find the intensity in the forward beam for each polarisation and each branch of the wave field, and compare it with ordinary absorption off the Bragg condition, with thickness and inclination held fixed.

The inputs are rough typical values for germanium at room temperature: lattice constant a = 0.5658 nm; thermal parameter B = 0.0060 nm²; form factors f0 = 32 in the forward direction and 24 for 220; corrections f' = −1.0 and f'' = 0.90, all in electrons. The wavelength is λ = 0.15406 nm and the plane spacing is d = a/√8 = 0.20004 nm. Hence

sin θ = λ/(2d), θ = 22.65°, cos θ = 0.9229, cos 2θ = 0.7035.

**A tempting solution**

"The absorption coefficient is μ0 = 345 cm⁻¹. Both beams are inclined at θ to the surface normal, so either has a path t/cos θ = 1.084 mm, and the absorption exponent is

m = μ0 t/cos θ = 37.4.

Diffraction passes energy back and forth between the two beams but destroys none. The forward beam therefore holds a fraction cos²φ of what has survived, where φ grows with depth:

T = exp(−m) cos²φ ≤ 5.7 × 10⁻¹⁷.

Polarisation and branch can change φ, but not the exponent. The Bragg setting cannot help."

**Where it fails**

The fault is the assumption that each beam is absorbed separately at the rate μ0. The beams are coherent, and their sum is a standing wave across the planes. Photoabsorption takes place close to the atoms, so it depends on the field there and not on the sum of two beam intensities. In the equations, the susceptibility χ that couples the beams has an imaginary part, which the argument drops.

**The susceptibility**

Let fields vary as exp(i(k·r − ωt)), with k = 2π/λ. A positive imaginary part of χ then means absorption. Free electrons of density n have

χ = −n e²/(ε0 m_e ω²) = −r_e λ² n/π,

where r_e is the classical electron radius. For the Fourier component g of a crystal, n is replaced by the sum over the atoms of the cell, divided by the cell volume V = a³:

χ_g = −(r_e λ²/(πV)) S_g exp(−M_g) (f0 + f' − i f'').

Here S_g is the sum of the atomic phase factors and exp(−M_g) is the thermal damping, with M_0 = 0. The two atoms of the basis are displaced by (¼,¼,¼)a, which gives a 220 phase of 2π(2/4 + 2/4) = 2π. The face-centring shifts also give multiples of 2π. All eight atoms scatter in phase, so S = 8 for both 000 and 220. The numbers are

χ_0 = (−29.15 + 0.846 i) × 10⁻⁶
χ_h = (−20.83 + 0.815 i) × 10⁻⁶.

I write χ' and χ'' for real and imaginary parts. In this model f'' is the same for both components, so

χ_h''/χ_0'' = exp(−M) ≡ ε.

To find M, let u be an atom's displacement along the plane normal, with Gaussian distribution and ⟨u²⟩ = B/(8π²). With h = 2π/d,

⟨cos(hu)⟩ = exp(−h²⟨u²⟩/2) = exp(−B/(4d²)).

Thus M = 0.0060/(4 × 0.20004²) = 0.0375 and ε = 0.9632.

**Two coupled beams**

Write the field as E_0(z) exp(iK_0·r) + E_h(z) exp(iK_h·r), where z is depth, |K_0| = k and K_h = K_0 + h. Take first the sigma polarisation, with the electric field normal to the plane of the beams. It obeys

∇²E + k²(1 + χ)E = 0.

The vector h lies in the surface, so both waves have normal component k cos θ. The amplitudes change over micrometres, so their second derivatives are negligible. Collecting the terms in exp(iK_0·r) gives

2ik cos θ dE_0/dz + k²(χ_0 E_0 + χ_h E_h) = 0.

The other beam gives the same equation with the labels exchanged, because |K_h| = k at the Bragg angle and χ_{−h} = χ_h here. For pi polarisation, with the field in the plane of the beams, only the component of the induced polarisation transverse to the outgoing beam radiates into it. The two field directions enclose the angle 2θ, so the coupling is multiplied by cos 2θ. With C = 1 for sigma and C = cos 2θ for pi,

dE_0/dz = (ik/(2 cos θ)) (χ_0 E_0 + Cχ_h E_h)
dE_h/dz = (ik/(2 cos θ)) (Cχ_h E_0 + χ_0 E_h).

Add and subtract these equations. The combinations A± = E_0 ± E_h are independent of each other:

dA±/dz = (ik/(2 cos θ)) (χ_0 ± Cχ_h) A±.

These are the two branches. Multiplying by the conjugate of A± and taking twice the real part,

d|A±|²/dz = −(k/cos θ)(χ_0'' ± Cχ_h'') |A±|².

Without coupling, the decay rate along the path is kχ_0'', so μ0 = kχ_0'' = 345 cm⁻¹. Reflection at the faces is negligible for so small a χ, so E_0 = 1 and E_h = 0 at entry, and both A± start at 1. At the exit

|A±|² = exp[−m(1 ± Cε)].

Since E_0 = (A₊ + A₋)/2, each branch alone puts one quarter of its |A|² into the forward beam. Since E_h = (A₊ − A₋)/2, it puts as much into the diffracted beam.

**Why one branch survives**

In the weakly absorbed branch A₊ = 0, so E_h = −E_0. At distance x from an atomic plane its intensity, relative to the sum of the two beam intensities, is

1 − C cos(hx).

For sigma this vanishes on the planes. For pi the two fields are not parallel and cannot cancel, so a fraction 1 − C = 0.30 remains even there. Averaging over thermal displacements replaces cos(hx) by ε, which gives 1 − Cε, the factor found in the exponent. The strong branch has E_h = +E_0 and the factor 1 + Cε.

**The numbers**

For sigma, Cε = 0.9632:

weak: 37.40 × 0.0368 = 1.38, forward intensity ¼ exp(−1.38) = 0.063
strong: 37.40 × 1.9632 = 73.4, forward intensity 3.3 × 10⁻³³.

For pi, Cε = 0.7035 × 0.9632 = 0.6776:

weak: 37.40 × 0.3224 = 12.06, forward intensity 1.4 × 10⁻⁶
strong: 37.40 × 1.6776 = 62.7, forward intensity 1.4 × 10⁻²⁸.

The diffracted beam carries the same intensities. Ordinary absorption leaves exp(−37.4) = 5.7 × 10⁻¹⁷ for either polarisation. The gain is therefore 1.1 × 10¹⁵ for sigma and 2.5 × 10¹⁰ for pi. An unpolarised beam has half its intensity in each, so its forward transmission is 0.032, and what emerges is almost purely sigma: the two differ by a factor of 4.4 × 10⁴. With 10⁹ incident photons per second, ordinary absorption would let one photon through in about 200 days on average.

The pi result shows how sensitive the exponent is. The coupling falls by only 30 per cent, but the cancellation in 1 − Cε is spoiled and the exponent grows nearly ninefold.

**The limit in which the tempting answer holds**

The two branches also interfere. The product |A₊||A₋| is exp(−m), and their phases differ by ktCχ_h'/cos θ. Expanding |A₊ + A₋|²/4,

T = ½ exp(−m) [cosh(mCε) + cos(2πt/Λ)], Λ = λ cos θ/(C|χ_h'|).

The beat length Λ is 6.8 µm for sigma and 9.7 µm for pi. If mCε ≪ 1, the cosh is close to 1 and T becomes exp(−m) cos²(πt/Λ), the tempting formula with φ = πt/Λ. For sigma, mCε reaches 1 at a thickness of only 28 µm. At 1 mm it is 36, and the cosh outweighs the cosine by more than fifteen powers of ten.

The sum of both beams is exp(−m) cosh(mCε), whose initial slope is that of ordinary absorption. This is as it should be: at the entrance there is no diffracted beam and hence no standing wave. The strong branch then dies out, taking half of the incident intensity with it.

**Turning away from the Bragg angle**

If the incidence angle exceeds the Bragg angle by Δθ, then |K_h| differs from k. From K_h² = k² − 2kh sin(θ + Δθ) + h² and h = 2k sin θ,

(k² − K_h²)/k² = 4 sin θ [sin(θ + Δθ) − sin θ] ≈ 2q, q = Δθ sin 2θ.

This adds 2q to χ_0 in the equation for E_h. Apart from the common term χ_0 + q, the coupling matrix is now

N = [[−q, c], [c, q]], c = Cχ_h.

Its square is (q² + c²) times the unit matrix, so its eigenvalues are ±s with s² = q² + c². The projector on the branch +s is (1 + N/s)/2. Acting on the entrance state (1, 0), it gives the forward amplitude (1 − q/s)/2 and the diffracted amplitude c/(2s).

Define y = q/(C|χ_h'|). Neglecting (χ_h''/χ_h')² = 0.0015 beside 1, and taking the root with positive real part,

s ≈ C|χ_h'|√(1 + y²) − iCχ_h''/√(1 + y²).

The negative imaginary part marks +s as the weak branch. Its intensities are

forward: ¼ [1 − y/√(1 + y²)]² exp[−m(1 − Cε/√(1 + y²))]
diffracted: ¼ [1/(1 + y²)] exp[−m(1 − Cε/√(1 + y²))].

For small y, 1/√(1 + y²) ≈ 1 − y²/2 and 1/(1 + y²) ≈ exp(−y²). The diffracted peak is then a Gaussian, exp[−(mCε + 2)y²/2], with full width at half maximum 2√(2 ln 2/(mCε + 2)) in y. For sigma, one unit of y is 20.83/0.711 = 29.3 µrad, which gives a width of 11.2 µrad. Diagonalising Maxwell's equations with six Fourier orders of the field gives 11.4 µrad for sigma and 9.5 µrad for pi.

Far from the peak, the forward beam lies almost wholly in the weak branch for y < 0. For y > 0 it passes to the strong branch, but after 1 mm only beyond y ≈ 7 for sigma (200 µrad) and y ≈ 5 for pi (110 µrad). Closer in, the weak branch's small starting share still wins because it is absorbed so much less. At large |y|, on both sides, the exponent tends to

m(1 + Cε/y).

Ordinary absorption is thus approached slowly. One degree away, the same diagonalisation gives a remainder of about ±0.06 for sigma and ±0.03 for pi, positive on the high-angle side. That is the share of the 220 row of reflections alone. In real germanium other reflections can outweigh it, depending on the cut. On a (001) plate a 111-type reflection is almost at its own Bragg angle one degree below, and the sigma remainder there is about −2.5. On a (1 −1 2) plate it is about −0.5 one degree above. At the 220 Bragg angle itself, the other reflections shift the weak sigma exponent by at most 0.003 for plates cut on (001), (1 −1 0), (1 −1 1) or (1 −1 2). This is counted at the actual path length; tilting the plate by one degree also changes the path, and with it the exponent, by about 0.27. Turning the plate about its surface normal instead leaves the path unchanged, but the departure from the Bragg condition then grows only as the square of the turn. In the two-beam model the sigma exponent is still about 22 after one degree, and it takes just over nine degrees to bring it within 0.2 of the ordinary 37.4.

**A real crystal and a real beam**

The input values are ordinary ones for germanium, but a copper tube does not deliver the assumed wave. Its line has a natural width of roughly 2.5 eV, equivalent to tan θ × 2.5/8048 = 130 µrad, over ten times the sigma peak width. Averaging the computed profile over a Lorentzian line of this width, for an otherwise parallel beam, lowers the unpolarised forward transmission from 0.032 to 0.0020. Angular divergence comparable with the line's angular width lowers it further. The value 0.032 needs a beam whose combined spread is well below 10 µrad.

The model also treats atoms as point absorbers and omits diffuse scattering. Three rough estimates give the scale for sigma:

- Quadrupole photoabsorption persists at the nodes: the field vanishes on the planes, but its gradient does not. For an s shell and a fast photoelectron of speed v, the quadrupole share is about 0.8(v/c)² = 0.021. In χ_h'' this share carries a further factor cos 2θ, which adds mε × 0.021 × (1 − cos 2θ) = 0.23 to the exponent. Germanium absorbs here mainly in its L shells, so this is only a scale.
- Thermal diffuse scattering from independently vibrating atoms, with f0 held at 24, adds about 0.07. This is probably an overestimate, because f0 falls further at large scattering angles.
- Compton scattering, taken as Thomson scattering from 32 free electrons per atom in the mean field, adds about 0.10. This is an overestimate, because most of the electrons lie close to the planes, where the field of the weak branch is small.

Taken at face value, the three together would reduce the sigma transmission from 0.063 to 0.043. An error of 0.0005 nm² in B shifts the sigma exponent by 0.11, and an error of 5 per cent in f'' shifts it by 0.07. The first figure of the sigma result is therefore uncertain. The same 5 per cent in f'' shifts the ordinary exponent by 1.9, so the gain of 1.1 × 10¹⁵ is known only to a factor of about six; a contrast of fourteen to sixteen powers of ten remains.

The lattice must also be nearly perfect. A uniform tilt of 5.7 µrad relative to a fixed beam already halves the diffracted sigma intensity. Dislocations and strain that varies through the plate need a theory with position-dependent planes, and their effect is not estimated here.
